# Adaptive collocation for an ionizing presheath joined to a non-neutral sheath: verification in Python

```python
"""
Ionizing presheath and space-charge sheath solved together, plane geometry.
Model: cold single-speed ion fluid, no volume recombination, and Maxwellian
electrons, whose tail heating must keep filled against loss to the walls.
The powers of kappa and eps below belong to this cold-ion model.
x = position / half-width L (0 centre, 1 floating wall), eta = -e*phi/Te,
G = ion flux, U = ion speed / sqrt(Te/M), n = exp(-eta), eps = Debye length / L,
F = eps*d(eta)/dx, A = ionization frequency * L / sqrt(Te/M), kappa = eps*A.
Results under test, for eps -> 0:
  A = pi/2 - 1 + 12^(1/5)*t_pole*kappa^(4/5) + b*kappa + smaller terms;
  presheath solution converges uniformly only away from the wall;
  presheath + sheath composite converges uniformly up to the wall as eps^(2/5).
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad, solve_ivp
from scipy.interpolate import CubicSpline, PchipInterpolator
from scipy.optimize import brentq
from scipy.sparse import csc_matrix
from scipy.sparse.linalg import spsolve
from scipy.special import dawsn, erfc

# ---------------- example inputs (rough typical values) ----------------
Te = 5.0                      # eV
n0 = 1e17                     # m^-3
L = 0.03                      # m
pressure = 0.5e-3 * sc.torr   # Pa
T_gas = 300.0                 # K
M = 30.006 * sc.atomic_mass   # NO+ ion
sigma_in = 5e-19              # m^2, rough ion-neutral cross-section
E_ion = 9.3                   # eV, rough ionization energy of NO
slope_ion = 7e-22             # m^2/eV, rough rise of ionization cross-section
log_R = 0.5 * np.log(M / (2 * np.pi * sc.m_e))   # floating-wall constant
A0 = np.pi / 2 - 1

# ---------------- three-point Gauss collocation ----------------
N_INT = 200
c = 0.5 + 0.5 * np.polynomial.legendre.leggauss(3)[0]
B = np.linalg.inv(np.vander(c, increasing=True))
m = np.arange(3)


def basis(th):
    return (np.asarray(th)[..., None] ** m) @ B


def basis_integral(th):
    return (np.asarray(th)[..., None] ** (m + 1) / (m + 1)) @ B


a_mat = basis_integral(c)
b_vec = basis_integral(np.array([1.0]))[0]


def momentum(y):
    return -np.expm1(-y[..., 1]) + y[..., 2] ** 2 / 2


def ode(y, A, eps):
    """Right side, its Jacobian, and derivative of the flux equation by A."""
    G, F, n = y[..., 0], y[..., 2], np.exp(-y[..., 1])
    q = G / momentum(y)
    f = np.stack([A * n, F / eps, (q * G - n) / eps], -1)
    J = np.zeros(y.shape + (3,))
    J[..., 0, 1] = -A * n
    J[..., 1, 2] = 1 / eps
    J[..., 2, 0] = 2 * q / eps
    J[..., 2, 1] = (n - q * q * n) / eps
    J[..., 2, 2] = -q * q * F / eps
    return f, J, n


def newton(state, eps):
    """State = nodes x, node values y, stage increments W, eigenvalue A."""
    x, y, W, A = state
    h = np.diff(x)
    N = len(h)
    k = np.arange(3 * N)
    row = np.broadcast_to(3 * np.arange(N)[:, None, None]
                          + m[None, :, None], (N, 3, 3))
    col = np.broadcast_to(3 * (np.arange(N) - 1)[:, None, None]
                          + m[None, None, :], (N, 3, 3))
    rows = np.concatenate([k, row[1:].ravel(), k, [3 * N, 3 * N]])
    cols = np.concatenate([k, col[1:].ravel(), np.full(3 * N, 3 * N),
                           [3 * N - 3, 3 * N - 2]])
    for _ in range(40):
        Y = y[:-1, None] + np.einsum('jl,ilc->ijc', a_mat, W)
        f, J, n = ode(Y, A, eps)
        mat = np.eye(9) - np.einsum('i,ijcd,jl->ijcld', h, J,
                                    a_mat).reshape(N, 9, 9)
        R = np.zeros((N, 3, 3, 5))
        R[..., :3] = h[:, None, None, None] * J
        R[:, :, 0, 3] = h[:, None] * n
        R[..., 4] = h[:, None, None] * f - W
        S = np.linalg.solve(mat, R.reshape(N, 9, 5)).reshape(N, 3, 3, 5)
        g = np.einsum('l,ilcm->icm', b_vec, S)
        gap = y[1:] - y[:-1] - np.einsum('l,ilc->ic', b_vec, W)
        vals = np.concatenate([np.ones(3 * N),
                               -(g[:, :, :3] + np.eye(3))[1:].ravel(),
                               -g[:, :, 3].ravel(), [1 / y[-1, 0], 1.0]])
        right = np.append((g[:, :, 4] - gap).ravel(),
                          log_R - y[-1, 1] - np.log(y[-1, 0]))
        d = spsolve(csc_matrix((vals, (rows, cols)),
                               shape=(3 * N + 1, 3 * N + 1)), right)
        dy = np.vstack([np.zeros(3), d[:-1].reshape(N, 3)])
        dW = (S[..., 4] + np.einsum('ijcm,im->ijc', S[..., :3], dy[:-1])
              + S[..., 3] * d[-1])
        size = max(np.abs(dy).max(), abs(d[-1]))
        step = min(1.0, 0.5 / max(size, 1e-300))
        while True:        # keep potential and flux positive
            y_new, W_new = y + step * dy, W + step * dW
            Y = y_new[:-1, None] + np.einsum('jl,ilc->ijc', a_mat, W_new)
            if Y[..., 1].min() > 0 and y_new[-1, 0] > 0:
                break
            step /= 2
            assert step > 1e-6, "Newton step collapsed"
        y, W, A = y_new, W_new, A + step * d[-1]
        if size < 1e-9:
            return x, y, W, A
    raise AssertionError("Newton did not converge at eps=%g" % eps)


def sample(state, p):
    """Collocation polynomial and its slope at points p."""
    x, y, W, _ = state
    i = np.clip(np.searchsorted(x, p, side='right') - 1, 0, len(x) - 2)
    h = (x[i + 1] - x[i])
    th = (p - x[i]) / h
    val = y[i] + np.einsum('...l,...lc->...c', basis_integral(th), W[i])
    return val, np.einsum('...l,...lc->...c', basis(th), W[i]) / h[..., None]


def transfer(state, x_new):
    h = np.diff(x_new)
    y_new = sample(state, x_new)[0]
    y_new[0] = 0.0
    slope = sample(state, x_new[:-1, None] + h[:, None] * c)[1]
    return x_new, y_new, h[:, None, None] * slope, state[3]


def field_mesh(x, slope):
    """Nodes equally spaced in 6x + ln(1 + d eta/dx)."""
    q = 6 * x + np.log1p(slope)
    out = PchipInterpolator(q, x)(np.linspace(q[0], q[-1], N_INT + 1))
    out[0], out[-1] = 0.0, 1.0
    return out


# ---------------- independent road: march the original fluid equations -------
Z_START = 0.003


def march(kappa):
    """z = A*x; unknowns G, U, eta, F; stops at the floating wall z = A."""
    N0 = 1.0
    for _ in range(80):
        N0 = 1 + 2 * kappa ** 2 / N0 ** 2
    a2 = 1 / N0 ** 2
    z = Z_START
    G, e, F = z - a2 * z ** 3 / 3, a2 * z * z, 2 * kappa * a2 * z
    U = (-np.expm1(-e) + F * F / 2) / G

    def rhs(z, v):
        G, U, e, F = v
        n = np.exp(-e)
        return [n, (F / kappa - U * U * n / G) / U, F / kappa,
                (G / U - n) / kappa]

    def wall(z, v):
        return v[2] + np.log(v[0]) - log_R
    wall.terminal, wall.direction = True, 1
    sol = solve_ivp(rhs, [z, 5.0], [G, U, e, F], method='DOP853',
                    rtol=1e-10, atol=1e-13, events=wall, dense_output=True)
    assert sol.status == 1
    return sol


def starting_state(kappa):
    sol = march(kappa)
    A = sol.t[-1]
    eps = kappa / A

    def profile(x):
        z = np.asarray(x) * A
        s = np.minimum(z / Z_START, 1.0)
        v = sol.sol(np.clip(z, Z_START, A).ravel()).reshape((4,) + z.shape)
        return np.stack([v[0] * s, v[2] * s * s, v[3] * s], -1)
    t = np.append(0.0, sol.t / A)
    x = field_mesh(t, profile(t)[:, 2] / eps)
    h = np.diff(x)
    W = h[:, None, None] * ode(profile(x[:-1, None] + h[:, None] * c), A, eps)[0]
    return eps, newton((x, profile(x), W, A), eps)


# ---------------- continuation in ln(eps) ----------------
states = []
for kap in (0.06, 0.045):
    e_start, st = starting_state(kap)
    states.append((np.log(e_start), st))


def solve(eps):
    t = np.log(eps)
    (t1, s1), (t2, s2) = sorted(states, key=lambda s: abs(s[0] - t))[:2]
    w = (t - t1) / (t1 - t2)
    h = np.exp((1 + w) * np.log(np.diff(s1[0])) - w * np.log(np.diff(s2[0])))
    x = np.append(0.0, np.cumsum(h))
    guess = [x / x[-1]] + [(1 + w) * s1[j] - w * s2[j] for j in (1, 2, 3)]
    st = newton(tuple(guess), eps)
    return newton(transfer(st, field_mesh(st[0], st[1][:, 2] / eps)), eps)


def solve_checked(eps):
    """Bisect every interval; the change at old nodes estimates the error."""
    coarse = solve(eps)
    x = coarse[0]
    x2 = np.empty(2 * len(x) - 1)
    x2[::2], x2[1::2] = x, (x[1:] + x[:-1]) / 2
    fine = newton(transfer(coarse, x2), eps)
    return fine, max(np.abs(fine[1][::2] - coarse[1]).max(),
                     abs(fine[3] - coarse[3]))


for e_grid in np.logspace(-1.5, -6, 37):
    states.append((np.log(e_grid), solve(e_grid)))

# ---------------- limiting solutions ----------------
# presheath: 2*atan(U) - U = A0*x, tabulated as 1-U against sqrt(1-x)
dU = np.linspace(0, 1, 2001)
dist = np.maximum((A0 - 2 * np.arctan(1 - dU) + 1 - dU) / A0, 0)
dist[0] = 0.0
speed_gap = CubicSpline(np.sqrt(dist), dU)


def eta_presheath(x):
    return np.log1p((1 - speed_gap(np.sqrt(1 - x))) ** 2)


def sheath_field(chi):
    series = chi ** 3 * (1 / 3 - 7 * chi / 12 + 13 * chi ** 2 / 15
                         - 59 * chi ** 3 / 45)
    direct = np.sqrt(1 + 2 * chi) + np.exp(-chi) - 2
    return np.sqrt(np.where(chi < 0.01, series, direct))


chi_wall = log_R
S_END = 1.01e6
sheath = solve_ivp(lambda s, v: v ** 3 * sheath_field(v ** -2.0) / 2,
                   [0, S_END], [chi_wall ** -0.5], method='DOP853',
                   rtol=1e-11, atol=1e-12, dense_output=True)
b_off = quad(lambda u: 2 * u * (1 / float(sheath_field(u * u))
                                - np.sqrt(3) / u ** 3),
             0, np.sqrt(chi_wall), limit=200, epsabs=1e-7)[0] \
    - np.sqrt(12 / chi_wall)
b_tail = S_END - np.sqrt(12) * sheath.y[0, -1]

# transition: Y'' = 6Y^2 + t without oscillation at t -> -infinity


def blow_up(t, v):
    return v[0] - 1e4


blow_up.terminal = True


def transition(T):
    y_in = -np.sqrt(T / 6) - 1 / (48 * T ** 2)
    dy_in = 1 / (2 * np.sqrt(6 * T)) - 1 / (24 * T ** 3)
    s = solve_ivp(lambda t, v: [v[1], 6 * v[0] ** 2 + t], [-T, 5],
                  [y_in, dy_in], method='DOP853', rtol=1e-11, atol=1e-13,
                  events=blow_up, dense_output=True)
    return s, s.t[-1] + s.y[0, -1] ** -0.5


layer, t_pole = transition(30.0)
t_pole_check = transition(20.0)[1]
t_grid = np.linspace(-25, t_pole - 0.05, 6000)
tau = t_pole - t_grid
Y_grid = layer.sol(t_grid)[0]


def composite_constant(offset):
    return np.abs(Y_grid - tau ** -2 + np.sqrt((tau + offset) / 6)).max()


# ---------------- convergence study ----------------
print("Limit eigenvalue A0 = %.6f" % A0)
print("Transition pole t_p = %.6f" % t_pole)
print("Coefficient of kappa^(4/5) in A = %.5f" % (12 ** 0.2 * t_pole))
print("Sheath offset b = %.5f" % b_off)
print("Limit of composite error/alpha = %.4f" % composite_constant(0.0))
print("Collocation intervals: %d, checked with %d" % (N_INT, 2 * N_INT))
print("eps | A | error estimate | (last interval)/eps")
eps_list = [1e-2, 1e-3, 1e-4, 1e-5, 1e-6]
rec = []
for eps in eps_list:
    fine, est = solve_checked(eps)
    x, A = fine[0], fine[3]
    p = np.append((x[:-1, None] + np.diff(x)[:, None]
                   * np.array([0, .25, .5, .75])).ravel(), 1.0)
    eta = sample(fine, p)[0][:, 1]
    outer = eta_presheath(p)
    comp = outer + sheath.sol((1 - p) / eps)[0] ** -2.0
    kap = eps * A
    alpha, beta = 12 ** 0.6 * kap ** 0.4, 12 ** 0.2 * kap ** 0.8
    rest = A - A0 - beta * t_pole - b_off * kap
    rec.append([est, np.abs(eta - outer)[p <= 0.9].max(),
                np.abs(eta - outer).max(), np.abs(eta - comp).max(),
                np.abs(eta - comp).max() / alpha,
                composite_constant(b_off * kap / beta),
                (A - A0 - b_off * kap) / (beta * t_pole), rest / kap])
    print("%.0e | %.8f | %.1e | %.3f" % (eps, A, est, (1 - x[-2]) / eps))
rec = np.array(rec)
print("eps | max eta error at sample points: presheath x<=0.9 | presheath all x | composite")
for eps, r in zip(eps_list, rec):
    print("%.0e | %.3e | %.3f | %.4e" % (eps, r[1], r[2], r[3]))
print("eps | composite error/alpha | predicted | A-shift ratio | rest/kappa")
for eps, r in zip(eps_list, rec):
    print("%.0e | %.4f | %.4f | %.4f | %.4f" % (eps, r[4], r[5], r[6], r[7]))
order_in = np.log10(rec[3, 1] / rec[4, 1])
order_comp = np.log10(rec[3, 3] / rec[4, 3])
print("Order in eps from sampled maxima, last decade: presheath x<=0.9 %.3f, composite %.3f"
      % (order_in, order_comp))

# ---------------- worked example ----------------
lam_D = np.sqrt(sc.epsilon_0 * Te / (n0 * sc.e))
c_s = np.sqrt(Te * sc.e / M)
eps = lam_D / L
fine, est = solve_checked(eps)
A = fine[3]
ref = march(eps * A)
A_march = ref.t[-1]
mid = sample(fine, np.array([0.5]))[0][0, 1]
mid_march = ref.sol(0.5 * A_march)[2]
Gw, Uw, ew, Fw = ref.y[:, -1]
balance = Gw * Uw - (1 - np.exp(-ew) + Fw ** 2 / 2)
wall = fine[1][-1]
U_wall = momentum(wall) / wall[0]
yn = fine[1][1:]
U_nodes = momentum(yn) / yn[:, 0]
x_bohm = np.interp(1.0, U_nodes, fine[0][1:])
eta_bohm = sample(fine, np.array([x_bohm]))[0][0, 1]
nu = A * c_s / L
print("Example: Te %.1f eV, n0 %.1e cm^-3, half-gap %.1f cm, %.2f mTorr, %.0f K"
      % (Te, n0 * 1e-6, L * 100, pressure / sc.torr * 1e3, T_gas))
print("Debye length %.2f um, eps %.4e, Bohm speed %.3e cm/s"
      % (lam_D * 1e6, eps, c_s * 100))
print("A collocation %.7f, A marched %.7f" % (A, A_march))
print("Ionization frequency %.3e 1/s" % nu)
print("Centre-to-wall potential drop %.2f V" % (wall[1] * Te))
print("Field at wall %.1f V/cm" % (wall[2] * Te / lam_D / 100))
print("Ion current density at wall %.3f mA/cm^2"
      % (sc.e * n0 * c_s * wall[0] * 0.1))
print("Directed ion energy at wall %.2f eV" % (U_wall ** 2 / 2 * Te))
print("Bohm speed reached %.1f um from wall, potential drop there %.3f V"
      % ((1 - x_bohm) * L * 1e6, eta_bohm * Te))
kap = eps * A
print("Transition length beta*L/A in the cold-ion model = %.1f um"
      % (12 ** 0.2 * kap ** 0.8 / A * L * 1e6))
print("x (cm) | potential drop (V) | ion, electron density (1e10 cm^-3)")
for xp in (0.5, 0.9, 0.99, 1.0):
    v = sample(fine, np.array([xp]))[0][0]
    print("%.3f | %.3f | %.4f, %.4f"
          % (xp * L * 100, v[1] * Te, v[0] ** 2 / momentum(v) * n0 * 1e-16,
             np.exp(-v[1]) * n0 * 1e-16))

# ---------------- size of neglected effects ----------------
n_gas = pressure / (sc.k * T_gas)
path = 1 / (n_gas * sigma_in)
coll = L / path


def travel(A, cc):
    return quad(lambda u: (1 - u * u) / (A * (1 + u * u) + cc * u ** 3), 0, 1)[0]


A_coll = brentq(lambda A: travel(A, coll) - 1, 1e-3, 2)


def dens_coll(U):
    return np.exp(-quad(lambda u: (2 * A_coll * u + coll * u * u)
                        / (A_coll * (1 + u * u) + coll * u ** 3), 0, U)[0])


produced = A_coll * quad(lambda u: dens_coll(u) * (1 - u * u)
                         / (A_coll * (1 + u * u) + coll * u ** 3), 0, 1)[0]
t_max = brentq(lambda t: 1 - 2 * t * dawsn(t), 0.5, 1.5)
flux_kin = 2 * np.sqrt(2) / np.pi * dawsn(t_max)
A_kin = 2 * np.sqrt(2) / np.pi * quad(
    lambda t: np.exp(t * t) * (1 - 2 * t * dawsn(t)), 0, t_max)[0]
abel = 2 / np.pi * quad(lambda th: 1 - 2 * np.sqrt(0.5) * np.sin(th)
                        * dawsn(np.sqrt(0.5) * np.sin(th)), 0, np.pi / 2)[0]
v_mean = np.sqrt(8 * Te * sc.e / (np.pi * sc.m_e))
k_rough = v_mean * quad(lambda q: slope_ion * (q * Te - E_ion) * q * np.exp(-q),
                        E_ion / Te, 60)[0]
print("Rough inputs: ion-neutral %.1e cm^2, ionization slope %.1e cm^2/eV"
      % (sigma_in * 1e4, slope_ion * 1e4))
print("Rough ionization energy %.1f eV" % E_ion)
print("Ion mean free path %.2f cm, half-gap/path %.3f" % (path * 100, coll))
print("With collisions (quasineutral): A %.4f, edge flux %.4f (without: %.4f)"
      % (A_coll, dens_coll(1.0), 0.5 * travel(A0, 0.0)))
print("Kinetic ions (quasineutral): A %.4f, edge flux %.4f, edge eta %.4f"
      % (A_kin, flux_kin, t_max ** 2))
print("Gas temperature / Te = %.4f" % (sc.k * T_gas / sc.e / Te))
print("Missing electron fraction at Bohm point, if heating keeps the bulk tail Maxwellian: %.2e"
      % (0.5 * erfc(np.sqrt(wall[1] - eta_bohm))))
print("Ionization rate coefficient: needed %.2e, rough estimate %.2e cm^3/s"
      % (nu / n_gas * 1e6, k_rough * 1e6))

# ---------------- tests ----------------
assert rec[:, 0].max() < 2e-5 and est < 2e-5
assert abs(A - A_march) < 2e-6 and abs(mid - mid_march) < 2e-6
assert abs(balance) < 1e-7
assert abs(b_off - b_tail) < 1e-3
assert abs(t_pole - t_pole_check) < 1e-5
assert 0.72 < order_in < 0.95
assert rec[:, 2].min() > 0.9 * chi_wall
assert 0.35 < order_comp < 0.5
assert abs(rec[4, 4] / rec[4, 5] - 1) < 0.08
assert abs(rec[4, 6] - 1) < 0.05
assert abs(rec[4, 7]) < 0.4 * b_off and abs(rec[4, 7]) < abs(rec[2, 7])
assert abs(travel(A0, 0.0) - 1) < 1e-9
assert abs(produced - dens_coll(1.0)) < 1e-7
assert abs(abel - np.exp(-0.5)) < 1e-9
print("all good")
```

It prints:

```
Limit eigenvalue A0 = 0.570796
Transition pole t_p = 2.384169
Coefficient of kappa^(4/5) in A = 3.91898
Sheath offset b = 4.66758
Limit of composite error/alpha = 0.2866
Collocation intervals: 200, checked with 400
eps | A | error estimate | (last interval)/eps
1e-02 | 0.65486477 | 1.3e-09 | 0.131
1e-03 | 0.58277122 | 7.7e-08 | 0.213
1e-04 | 0.57259385 | 5.8e-07 | 0.258
1e-05 | 0.57107005 | 4.6e-07 | 0.295
1e-06 | 0.57083845 | 3.6e-07 | 0.331
eps | max eta error at sample points: presheath x<=0.9 | presheath all x | composite
1e-02 | 3.614e-01 | 4.488 | 1.0942e-01
1e-03 | 2.879e-02 | 4.528 | 6.6850e-02
1e-04 | 4.094e-03 | 4.534 | 2.8497e-02
1e-05 | 6.195e-04 | 4.536 | 1.1263e-02
1e-06 | 9.461e-05 | 4.536 | 4.3759e-03
eps | composite error/alpha | predicted | A-shift ratio | rest/kappa
1e-02 | 0.1841 | 0.4653 | 0.7626 | -2.5438
1e-03 | 0.2961 | 0.3999 | 0.9137 | -1.5004
1e-04 | 0.3193 | 0.3587 | 0.9668 | -0.9191
1e-05 | 0.3173 | 0.3322 | 0.9869 | -0.5726
1e-06 | 0.3097 | 0.3154 | 0.9948 | -0.3597
Order in eps from sampled maxima, last decade: presheath x<=0.9 0.816, composite 0.411
Example: Te 5.0 eV, n0 1.0e+11 cm^-3, half-gap 3.0 cm, 0.50 mTorr, 300 K
Debye length 52.57 um, eps 1.7522e-03, Bohm speed 4.010e+05 cm/s
A collocation 0.5898851, A marched 0.5898851
Ionization frequency 7.884e+04 1/s
Centre-to-wall potential drop 26.08 V
Field at wall 1048.2 V/cm
Ion current density at wall 3.252 mA/cm^2
Directed ion energy at wall 25.03 eV
Bohm speed reached 797.1 um from wall, potential drop there 3.482 V
Transition length beta*L/A in the cold-ion model = 341.7 um
x (cm) | potential drop (V) | ion, electron density (1e10 cm^-3)
1.500 | 0.472 | 9.0998, 9.0997
2.700 | 2.131 | 6.5299, 6.5295
2.970 | 7.466 | 3.1535, 2.2467
3.000 | 26.083 | 1.5999, 0.0543
Rough inputs: ion-neutral 5.0e-15 cm^2, ionization slope 7.0e-18 cm^2/eV
Rough ionization energy 9.3 eV
Ion mean free path 12.43 cm, half-gap/path 0.241
With collisions (quasineutral): A 0.5549, edge flux 0.4858 (without: 0.5000)
Kinetic ions (quasineutral): A 0.5721, edge flux 0.4871, edge eta 0.8540
Gas temperature / Te = 0.0052
Missing electron fraction at Bohm point, if heating keeps the bulk tail Maxwellian: 1.32e-03
Ionization rate coefficient: needed 4.90e-09, rough estimate 3.15e-09 cm^3/s
all good
```
